\section*{How a Resistivity Size Effect Masquerades as Lost Linewidth}

\section*{The zero crossing}

\textbf{Q.} I measure the conductance of metal lines of several widths, plot it against drawn width, and fit a straight line. The fit reaches zero at a positive width, which I read as metal lost in patterning. What does that reading assume?

\textbf{A.} It assumes that all the lines have the same resistivity. Let the drawn width be $W_{\rm d}$, the metal width $W=W_{\rm d}-d$, the height $h$ and the length $L$, with $h$, $L$ and the loss $d$ common to all lines. For a constant resistivity $\rho_0$,
\begin{equation}
G=\frac{hW}{\rho_0L}=\frac{h}{\rho_0L}\,(W_{\rm d}-d),
\label{eq:geom}
\end{equation}
which vanishes at $W_{\rm d}=d$. If the resistivity depends on width, the crossing need not be a length of missing metal.

\textbf{Q.} Suppose no metal is missing, but the resistivity rises in narrow lines as $\rho(W)=\rho_0(1+a/W)$. Where does the fit cross zero then?

\textbf{A.} Put this resistivity into the definition of conductance and multiply numerator and denominator by $W$:
\begin{equation}
G=\frac{hW}{\rho_0L(1+a/W)}=\frac{h}{\rho_0L}\,F(W),\qquad F(W)=\frac{W^2}{W+a}.
\end{equation}
Since $W^2=(W+a)(W-a)+a^2$,
\begin{equation}
F(W)=W-a+\frac{a^2}{W+a}.
\label{eq:split}
\end{equation}
For $W\gg a$ the last term is small. What remains is the straight line $W-a$, with the slope of bulk metal and a zero at $W=a$. It has the form of Eq.~\eqref{eq:geom} with $a$ in place of $d$.

The zero belongs to the extrapolation. At $W=a$ the formula gives $F=a/2$, half the bulk value, and $F$ is positive at every positive width.

\textbf{Q.} The resistivity increase fades in wide lines. Why does its effect on the intercept not fade too?

\textbf{A.} The fractional loss of conductance fades as $a/W$, but it applies to a conductor whose width grows as $W$. The product tends to a constant: by Eq.~\eqref{eq:split} the missing conductance is that of a strip of width $a-a^2/(W+a)$, which approaches $a$ in wide lines instead of vanishing.

This depends on the power of $W$. Take $\rho=\rho_0(1+u)$ with $u=(a/W)^s$ and $s>0$, so that $F=W/(1+u)$ and $du/dW=-su/W$. Then
\begin{equation}
F'=\frac{1}{1+u}+\frac{su}{(1+u)^2}=\frac{1+(1+s)u}{(1+u)^2}.
\end{equation}
The tangent at $W$ crosses zero at
\begin{equation}
W-\frac{F}{F'}=W-\frac{W(1+u)}{1+(1+s)u}=\frac{suW}{1+(1+s)u}.
\label{eq:tangent}
\end{equation}
For large $W$ this tends to $s\,a^sW^{1-s}$. It goes to zero for $s>1$ and grows without limit for $s<1$. For $s=1$ it settles at $a$, and at finite width it is $a/(1+2a/W)$.

\section*{A fit over finite widths}

\textbf{Q.} My lines are not infinitely wide. What do I get from two of them?

\textbf{A.} For widths $W_1$ and $W_2$,
\begin{align}
F_2-F_1&=\frac{W_2^2(W_1+a)-W_1^2(W_2+a)}{(W_1+a)(W_2+a)}\nonumber\\
&=\frac{(W_2-W_1)\,P}{(W_1+a)(W_2+a)},\qquad P=W_1W_2+a(W_1+W_2).
\end{align}
Dividing by $W_2-W_1$ gives the slope $m=P/[(W_1+a)(W_2+a)]$. The crossing is
\begin{align}
W_0=W_1-\frac{F_1}{m}&=W_1-\frac{W_1^2(W_2+a)}{P}\nonumber\\
&=\frac{W_1\,[P-W_1W_2-aW_1]}{P}=\frac{aW_1W_2}{P}.
\end{align}
Inverting,
\begin{equation}
\frac1{W_0}=\frac1a+\frac1{W_1}+\frac1{W_2}.
\label{eq:secant}
\end{equation}
The crossing lies below $a$ and approaches it when both widths are much larger than $a$.

\textbf{Q.} And a least-squares fit to many lines?

\textbf{A.} It is bounded by the same formula. Let $r_i$ be the residuals and $q_i>0$ the weights, with at least three different widths. Minimizing $\sum q_ir_i^2$ with respect to offset and slope gives $\sum q_ir_i=0$ and $\sum q_ir_iW_i=0$. The first condition requires the residuals to change sign. If they did so once, at $W_*$, all nonzero terms of $\sum q_ir_i(W_i-W_*)$ would have one sign, yet the two conditions make this sum zero. So there are at least two sign changes.

From Eq.~\eqref{eq:split}, $F''=2a^2/(W+a)^3>0$, so $F$ is convex and meets a straight line at most twice. The fit therefore cuts the curve at two widths inside the measured range, and Eq.~\eqref{eq:secant} applies to them:
\begin{equation}
\frac{a}{1+2a/W_{\min}}<W_0<\frac{a}{1+2a/W_{\max}}.
\label{eq:bounds}
\end{equation}

\textbf{Q.} Put in numbers for copper lines.

\textbf{A.} Take the rough values $\rho_0=2.0~\mu\Omega\,$cm, $a=40$~nm, $h=200$~nm and $L=100~\mu$m, with widths of 200, 300, 400, 600, 800 and 1000~nm and no lost metal. The narrowest line would have $hW/(\rho_0L)=20$~mS at bulk resistivity. The size effect divides this by $1+40/200=1.2$ and leaves 16.67~mS.

An unweighted fit to the six conductances has slope 0.0994~mS/nm and crosses zero at 33.5~nm. The bounds of Eq.~\eqref{eq:bounds} are $40/1.4=28.6$~nm and $40/1.08=37.0$~nm. Weighting by relative error moves the crossing to 32.3~nm.

If you convert the conductance of the 200~nm line to a width with the fitted slope, you get $16.67/0.0994\approx168$~nm. You would report about 32~nm of lost metal in a line that has lost none.

\textbf{Q.} Would the slope or the quality of the fit warn me?

\textbf{A.} Hardly. The slope gives an apparent resistivity of 2.01~$\mu\Omega\,$cm, 0.6\% above $\rho_0$. The largest misfit, at 200~nm, is 0.7\% of that line's conductance. Line-to-line variations of height of that order would hide the curvature.

\section*{Where the missing strip comes from}

\textbf{Q.} Is there a physical reason for a $1/W$ law?

\textbf{A.} There are two in this model. The first is scattering at the sidewalls. Assume a spherical Fermi surface, a mean free path $\lambda$ and diffuse walls, from which electrons leave with no memory of their drift. Let $x$ be the distance from the wall an electron has left, $\mu$ the cosine of its direction to the wall normal, and $g$ its drift relative to the bulk value. The field restores the drift over one mean free path of flight:
\begin{equation}
\lambda\mu\frac{dg}{dx}=1-g,\quad g(0)=0
\quad\Rightarrow\quad g=1-e^{-x/(\lambda\mu)}.
\end{equation}
An electron's contribution to the current contains the square of its velocity component along the line, which averages over azimuth to a weight proportional to $1-\mu^2$. Because $\int_0^1(1-\mu^2)\,d\mu=2/3$, the normalized weight is $\frac32(1-\mu^2)$. Electrons leaving the two walls contribute equally, so the average over one group suffices. The width of bulk metal that would conduct equally well is
\begin{align}
w_{\rm eff}&=\frac32\int_0^1(1-\mu^2)\int_0^W g\,dx\,d\mu\nonumber\\
&=W-\frac{3\lambda}{2}\int_0^1\mu(1-\mu^2)\left[1-e^{-W/(\lambda\mu)}\right]d\mu.
\label{eq:wall}
\end{align}
For $W\gg\lambda$ the exponential drops out. The remaining integral is $\frac12-\frac14=\frac14$, so
\begin{equation}
w_{\rm eff}\simeq W-a_{\rm s},\qquad a_{\rm s}=\frac{3\lambda}{8}.
\end{equation}
Each wall acts as a dead layer of thickness $3\lambda/16$. The metal there is present but carries less current. In terms of resistivity this is $\rho_0/(1-a_{\rm s}/W)\simeq\rho_0(1+a_{\rm s}/W)$.

\textbf{Q.} What is the second reason?

\textbf{A.} Grain boundaries, if the grain size $D$ follows the line width. In the Mayadas--Shatzkes model, boundaries across the current reflect electrons with probability $R$. They multiply the relaxation rate by $1+\alpha/|\nu|$, where $\nu$ is the direction cosine along the current and $\alpha=(\lambda/D)R/(1-R)$. Averaging with the normalized weight $3\nu^2$ on $0<\nu<1$ gives
\begin{align}
\frac{\sigma}{\sigma_0}&=3\int_0^1\frac{\nu^3}{\nu+\alpha}\,d\nu
=3\int_0^1\left[\nu^2-\alpha\nu+\frac{\alpha^2\nu}{\nu+\alpha}\right]d\nu\nonumber\\
&=1-\frac{3\alpha}{2}+O(\alpha^2).
\end{align}
The last term in the bracket lies between 0 and $\alpha^2$, which justifies the order of the remainder. Hence $\rho\simeq\rho_0(1+3\alpha/2)$, and $D=W$ gives a second length,
\begin{equation}
a_{\rm g}=\frac32\,\lambda\,\frac{R}{1-R}.
\end{equation}
To first order the resistivity increases add, and $a=a_{\rm s}+a_{\rm g}$.

\textbf{Q.} Does that make 40~nm plausible?

\textbf{A.} For free electrons of density $n$, $\rho_0=\hbar k_{\rm F}/(ne^2\lambda)$ with $k_{\rm F}=(3\pi^2n)^{1/3}$. The rough value $n=8.5\times10^{28}~{\rm m}^{-3}$ gives $\rho_0\lambda=6.57\times10^{-16}~\Omega\,{\rm m}^2$. Dividing by $\rho_0=2.0\times10^{-8}~\Omega\,$m gives $\lambda\approx33$~nm. The walls then supply $a_{\rm s}=12.3$~nm. The remaining 27.7~nm requires $R/(1-R)=27.7/(1.5\times32.9)=0.56$, or $R=0.36$, a moderate reflection coefficient.

I can also keep both scattering formulas unexpanded and add their resistivity increases. The fitted crossing is again 33.5~nm. Part of this agreement is cancellation: the second-order term in resistivity is $+(a_{\rm s}/W)^2$ for the walls and $-\frac34\alpha^2$ for the grain boundaries. The grain series converges slowly, and at 200~nm the full excesses over first order are $+0.0040$ and $-0.0037$ of $\rho_0$. Adding the increases also omits a cross term. If the grain boundaries shorten the free path in the wall formula, the crossing is 33.2~nm, and with all 40~nm from grain boundaries it is 32.5~nm.

\section*{Separating real from apparent loss}

\textbf{Q.} My lines may have lost some metal as well. What does the crossing show then?

\textbf{A.} The size effect acts on the metal width, so $G\propto F(W_{\rm d}-d)$. This shifts the whole curve by $d$, and Eq.~\eqref{eq:secant} becomes
\begin{equation}
W_{{\rm d},0}=d+\frac{a}{1+a/u+a/v},
\end{equation}
where $u$ and $v$ are the metal widths at which the fit cuts the curve. With $d=6$~nm, as for a 3~nm liner on each sidewall, the same drawn widths give a crossing at 39.4~nm. The crossing alone cannot divide this into 6 and 33.4~nm.

\textbf{Q.} Then what second measurement can?

\textbf{A.} Change the temperature. In the free-electron expression $\rho_0\lambda$ contains the electron density but not the scattering rate. If $R$ and the diffuse character of the walls do not change, $K=\rho_0a$ is independent of temperature. The resistance is
\begin{equation}
\mathcal R=\frac{L}{hW}\left[\rho_0(T)+\frac{K}{W}\right],
\end{equation}
and, neglecting thermal expansion, its derivative no longer contains $K$:
\begin{equation}
\frac{d\mathcal R}{dT}=\frac{L}{hW}\frac{d\rho_0}{dT}
\quad\Rightarrow\quad
\left(\frac{d\mathcal R}{dT}\right)^{-1}=\frac{h\,(W_{\rm d}-d)}{L\,d\rho_0/dT}.
\label{eq:thermal}
\end{equation}
Plotted against drawn width, the inverse derivative crosses zero at the real loss $d$. Neither $h$ nor $d\rho_0/dT$ need be known, provided each is the same for all lines.

\textbf{Q.} Does this survive corrections to the $1/W$ law?

\textbf{A.} For these lines it does. I used the unexpanded scattering formulas at 300 and 320~K, with $d\rho_0/dT=0.0068~\mu\Omega\,$cm/K. The crossing is $-0.3$~nm for the intact lines and 5.7~nm for those with 6~nm of real loss. The small offset depends on the scattering model. Coupling the two mechanisms, making the top and bottom faces diffuse, or keeping only one mechanism moves it between about $-0.8$ and $+0.9$~nm, and grains capped at 200 or 500~nm stay inside this range, so the model-dependent error is about 1~nm here. These offsets and those below are for unweighted fits; relative weights move the ends of the quoted ranges outward by up to about 0.2~nm. Free thermal expansion does not move the crossing, and neither does holding all three dimensions to the expansion of silicon. Partial clamping lowers it by a further 0.1 to 0.2~nm if the grain-boundary spacing follows the strain along the line, and by up to about 0.45~nm if it follows the width.

The price is precision. Over 20~K the resistivity rises by $0.136~\mu\Omega\,$cm, which is 5.7\% of the $2.4~\mu\Omega\,$cm of the 200~nm line. To know that rise to 1\%, you need the resistance change to about 0.06\% of the resistance. Even that is not enough to measure a 6~nm loss well: independent 1\% errors on the six lines scatter the crossing by about 4~nm, or 3~nm with relative weights. Locating it to about 1~nm takes 0.3\% on the rise, which also means a temperature step equal for all lines to 0.06~K. A larger step relaxes these demands but does nothing against height scatter: random line-to-line height variations of 0.7\% scatter the thermal crossing by about 3~nm, or 2~nm with relative weights, for a step of 20~K and of 100~K alike. A step from 300 to 400~K keeps the model-dependent offset between about $-0.6$ and $+0.7$~nm. Cooling to 77~K, where $\rho_0\approx0.5~\mu\Omega\,$cm and $\lambda\approx130$~nm approaches the narrowest width, lets it range from about $-2.6$~nm (walls only) to $+1.9$~nm (grain boundaries only), so cooling that far does not give 1~nm unless the scattering model is known.

A larger temperature step also shows the effect in the ordinary plot. At 400~K, $\rho_0=2.68~\mu\Omega\,$cm and $a=40\times2.00/2.68=29.9$~nm. The crossing for intact lines falls from 33.5 to 26~nm, whereas a geometric loss stays where it was if only the copper line is measured; a fixed contact resistance of 0.1~$\Omega$ would raise its crossing by 0.6~nm over this step. Because the same lines are measured twice, height variations of 0.7\% change the fall by only about 0.1~nm.

\textbf{Q.} Could I measure narrower lines instead and look for curvature?

\textbf{A.} Yes, but the absence of curvature proves little. With the present mixture of scattering, a 60~nm line with no lost metal conducts 3.6~mS, while the straight fit predicts $0.0994\times(60-33.5)=2.6$~mS. If all lines have the same height, that difference rules out a common loss of width as the only cause.

If the walls alone scatter, however, Eq.~\eqref{eq:wall} departs from $W-a_{\rm s}$ only by exponentially small terms when $W\gg\lambda$. Wide lines then follow the straight line of a real loss far more closely than Eq.~\eqref{eq:split} suggests. The temperature dependence of the crossing still distinguishes the two.

\section*{Real copper lines}

\textbf{Q.} Which of your assumptions is most likely to fail on my wafer?

\textbf{A.} The parameters are meant for copper damascene lines near room temperature. The chosen $\rho_0$ is somewhat above the roughly $1.7~\mu\Omega\,$cm of pure bulk copper, leaving room for impurities and for scattering at the top and bottom faces. The weakest assumption is that grains keep growing with line width. Suppose that they stop at $D_{\rm c}=500$~nm. For wider lines the grain-boundary term is a constant and joins the wide-line resistivity:
\begin{equation}
\rho=\rho_0\left(1+\frac{a_{\rm g}}{D_{\rm c}}\right)\left(1+\frac{a'}{W}\right),\qquad
a'=\frac{a_{\rm s}}{1+a_{\rm g}/D_{\rm c}}.
\end{equation}
Here $a'=12.3/1.055=11.7$~nm. A fit to the 600, 800 and 1000~nm lines crosses at 11.3~nm, and a fit to all six at 24~nm, instead of 33.5~nm. A crossing that depends this strongly on the fitted range is a sign that the lines have not simply lost a common width of metal, but only if the data are quiet enough. With random height variations of 0.7\%, the difference between the two fits scatters by about 13~nm even for a pure loss of width; at 0.3\% it scatters by about 5~nm. The sign can also be absent. All six lines are at least as wide as they are high, and if the height limits the grains to $D_{\rm c}=200$~nm, only the wall term remains and the crossing is 10 to 11~nm, depending on the scattering formula, nearly independent of the fitted range.

\textbf{Q.} Do the liner and the line height matter?

\textbf{A.} The conduction of a resistive liner hardly does. With a rough liner resistivity of $200~\mu\Omega\,$cm, 6~nm of sidewall liner conducts like $6\times2/200=0.06$~nm of copper, and the thermal crossing falls by 0.15~nm. A better conducting liner is not negligible: at $20~\mu\Omega\,$cm, taken as independent of temperature, the ordinary crossing falls by 0.6~nm and the thermal one by 1.5~nm. A 3~nm liner on the trench bottom adds about a tenth to these shifts.

Height can matter, because polishing may leave it dependent on width. A common error in $h$ changes the slope and leaves the crossing alone. But if $h=h_0(1+c/W)$, then for wide lines
\begin{equation}
G\propto\frac{(W+c)\,W}{W+a}\simeq W-(a-c),
\end{equation}
and the crossing moves by $-c$. A line 400~nm wide that stands 1\% taller than the wide-line limit $h_0$ corresponds to $c=4$~nm; for the six lines the ordinary crossing then falls by 3.4~nm and the thermal one by the full 4~nm. The thermal method does not remove this shift, since the same height enters Eq.~\eqref{eq:thermal}. Dishing need not follow a $c/W$ law. A height that falls linearly by 1\% from the 200 to the 1000~nm line lowers the ordinary crossing by 3~nm and the thermal one by 3.5~nm.

All of this assumes that only the line is measured. These lines have 10 to 60~$\Omega$. A series resistance of 0.1~$\Omega$ lowers the ordinary crossing from 33.5 to 31.2~nm and, if it is a copper lead heated with the line, lowers the thermal crossing by 2.8~nm, so a four-point measurement is needed.

\textbf{Q.} So what may I call the number from my original fit?

\textbf{A.} Call it a conductance deficit expressed as a width. It serves to predict the resistance of other lines within the fitted range, at the same temperature and from the same process, to within the misfit of the straight line: 0.7\% in the main example and 1.6\% with grains capped at 500~nm. Only the part that remains after the size effect has been separated, by the temperature derivative or by a direct measurement of the cross-section, can be a loss of width, and the thermal remainder is one only if the height is the same for all lines and temperature-dependent series resistance and liner conduction are negligible or corrected for. In the example, widening the trenches by 33~nm to recover ``lost'' metal would bring each conductance to within 1\% of the bulk value for the drawn width, but with lines 33~nm wider than drawn, since no metal was missing. The numerical output lists the conductances and the main crossings used here.

\section*{Computed results}
\begin{verbatim}
wide-line resistivity rho0: 2.00 microohm cm
size-effect length a: 40.0 nm
line height: 200 nm; length: 100 um
W = 200 nm: G = 16.667 mS, fitted line 16.553 mS
W = 300 nm: G = 26.471 mS, fitted line 26.495 mS
W = 400 nm: G = 36.364 mS, fitted line 36.436 mS
W = 600 nm: G = 56.250 mS, fitted line 56.320 mS
W = 800 nm: G = 76.190 mS, fitted line 76.204 mS
W = 1000 nm: G = 96.154 mS, fitted line 96.088 mS
fitted slope: 0.09942 mS/nm
fitted zero crossing: 33.50 nm
crossing with relative weights: 32.27 nm
lower and upper bounds: 28.57 nm, 37.04 nm
largest relative misfit of the line: 0.68 %
apparent resistivity: 2.0117 microohm cm
apparent width of the 200 nm line: 167.6 nm
G at W = a: 2.000 mS; bulk value 4.000 mS
electron density (rough): 8.50e+28 m^-3
rho0*lam, free electrons: 6.574e-16 ohm m^2
mean free path at 300 K: 32.87 nm
wall part of a: 12.33 nm; per wall 6.16 nm
grain-boundary part of a: 27.67 nm
reflection coefficient R needed: 0.359
crossing, fuller scattering law: 33.52 nm
real lost width, second set: 6.0 nm
crossing, second set: 39.39 nm
resistivity slope: 0.0068 microohm cm/K
thermal method temperatures: 300 K and 320 K
thermal crossing, no real loss, fuller law: -0.26 nm
thermal crossing, second set, fuller law: 5.73 nm
rho0 at 400 K: 2.68 microohm cm
a at 400 K: 29.85 nm
crossing at 400 K, simple law: 26.07 nm
crossing at 400 K, fuller law: 26.04 nm
grain size cap: 500 nm
crossing with capped grains, all widths: 24.10 nm
crossing with capped grains, W > cap: 11.33 nm
liner resistivity (rough): 200 microohm cm
liner conduction as copper width: 0.060 nm
G at 60 nm, simple law: 3.600 mS
G at 60 nm, fuller law: 3.571 mS
G at 60 nm, extrapolated line: 2.634 mS
\end{verbatim}
